# Vaporisation enthalpy from the slope of logarithmic vapour pressure: a program that tests the result

```python
"""Result under test, for a pure liquid and its saturated vapour:
    -R * d(ln P)/d(1/T) = DeltaH / DeltaZ,   Z = P V / (R T)
P: vapour pressure, T: temperature, V: molar volume, H: molar enthalpy,
Delta: vapour minus liquid, R: gas constant.
Fluid 1: Peng-Robinson Helmholtz energy, round parameters roughly in the
regime of titanium tetrachloride. Fluid 2: ideal monomer-dimer vapour over
an incompressible liquid, roughly in the regime of trimethylaluminium.
Internal units are SI; the Clapeyron equation is never used as an input."""
import numpy as np
from scipy.constants import R, torr, bar, atm

ROOT2 = np.sqrt(2.0)
T_CRIT, P_CRIT, ACENTRIC = 640.0, 46.0 * bar, 0.27


def attraction(T, tc=T_CRIT, pc=P_CRIT, w=ACENTRIC):
    kappa = 0.37464 + 1.54226 * w - 0.26992 * w**2
    alpha = (1 + kappa * (1 - np.sqrt(T / tc)))**2
    return 0.457235529 * (R * tc)**2 / pc * alpha


def covolume(tc=T_CRIT, pc=P_CRIT):
    return 0.0777960739 * R * tc / pc


b = covolume()


def helmholtz(T, V):
    """Molar Helmholtz energy without the part that depends on T alone,
    which is the same in both phases and cancels in every difference."""
    ratio = (V + (1 + ROOT2) * b) / (V + (1 - ROOT2) * b)
    return (-R * T * np.log(V - b)
            - attraction(T) / (2 * ROOT2 * b) * np.log(ratio))


def pressure(T, V):
    return R * T / (V - b) - attraction(T) / (V * V + 2 * b * V - b * b)


def entropy(T, V, h=0.05):
    return -(helmholtz(T + h, V) - helmholtz(T - h, V)) / (2 * h)


def saturation(T):
    """P, V_liquid, V_vapour from equal pressure and equal Gibbs energy."""
    log_p = np.log(P_CRIT) + 5.373 * (1 + ACENTRIC) * (1 - T_CRIT / T)
    for _ in range(25):
        P = np.exp(log_p)
        A = attraction(T) * P / (R * T)**2
        B = b * P / (R * T)
        z = np.roots([1, B - 1, A - 3 * B**2 - 2 * B,
                      -(A * B - B**2 - B**3)])
        z = z[abs(z.imag) < 1e-9].real
        z = z[z > B]
        assert len(z) == 3, "two-phase roots lost"
        vl, vg = z.min() * R * T / P, z.max() * R * T / P
        gap = helmholtz(T, vg) - helmholtz(T, vl) + P * (vg - vl)
        step = gap / (P * (vg - vl))
        log_p -= step
        if abs(step) < 1e-12:
            break
    assert abs(step) < 1e-9
    return P, vl, vg


def slope_enthalpy(log_pressure, T, rel=1e-4):
    """-R d(ln P)/d(1/T) by a central difference in 1/T."""
    x = 1 / T
    up = log_pressure(1 / (x * (1 + rel)))
    down = log_pressure(1 / (x * (1 - rel)))
    return -R * (up - down) / (2 * rel * x)


def log_psat(T):
    return np.log(saturation(T)[0])


def vaporisation(T):
    """DeltaH from H = A + T S + P V, and DeltaZ from the volumes."""
    P, vl, vg = saturation(T)
    d_s = entropy(T, vg) - entropy(T, vl)
    d_h = (helmholtz(T, vg) - helmholtz(T, vl) + T * d_s + P * (vg - vl))
    return d_h, P * (vg - vl) / (R * T), d_s


# The pressure formula is the volume derivative of the Helmholtz energy.
for V in (1.3e-4, 1e-3):
    h = 1e-5 * V
    numeric = -(helmholtz(410, V + h) - helmholtz(410, V - h)) / (2 * h)
    assert abs(numeric / pressure(410, V) - 1) < 1e-5

print("Fluid 1: Tc = %.0f K, Pc = %.0f bar, acentric factor = %.2f"
      % (T_CRIT, P_CRIT / bar, ACENTRIC))
print("Hslope means -R dlnP/d(1/T); DH is the true enthalpy")
print("T(K)  P(Torr)  Zg  Zl  DeltaZ  Hslope(kJ/mol)  DH(kJ/mol)")
for T in (300.0, 350.0, 410.0, 500.0, 580.0, 620.0):
    P, vl, vg = saturation(T)
    dH, dZ, dS = vaporisation(T)
    Hs = slope_enthalpy(log_psat, T)
    assert abs(Hs * dZ / dH - 1) < 2e-6
    print("%.0f  %.2f  %.5f  %.5f  %.5f  %.3f  %.3f"
          % (T, P / torr, P * vg / (R * T), P * vl / (R * T), dZ,
             Hs / 1e3, dH / 1e3))

# Detailed breakdown near the normal boiling point.
T = 410.0
P, vl, vg = saturation(T)
dH, dZ, dS = vaporisation(T)
Hs = slope_enthalpy(log_psat, T)
dPdT = (saturation(T + 0.05)[0] - saturation(T - 0.05)[0]) / 0.1
assert abs(dPdT * (vg - vl) / dS - 1) < 1e-6
assert abs(dH / (T * dS) - 1) < 1e-8
assert Hs / dH - 1 > 0.02      # the slope is not the enthalpy itself
print("410 K: V vapour = %.1f cm3/mol, V liquid = %.2f cm3/mol"
      % (vg * 1e6, vl * 1e6))
print("410 K: DeltaS = %.3f J/(mol K)" % dS)
print("410 K: dP/dT from pressures = %.4f Torr/K" % (dPdT / torr))
print("410 K: DeltaS/DeltaV = %.4f Torr/K" % (dS / (vg - vl) / torr))
print("410 K: slope dlnP/d(1/T) = %.1f K" % (-Hs / R))
print("410 K: slope dlog10P/d(1/T) = %.1f K" % (-Hs / R / np.log(10)))
print("410 K: Hslope exceeds DH by %.3f kJ/mol = %.2f %%"
      % ((Hs - dH) / 1e3, 100 * (Hs / dH - 1)))

# Low-pressure form of DeltaZ from the second virial coefficient.
T = 300.0
P300, vl300, vg300 = saturation(T)
dH300, dZ300, _ = vaporisation(T)
virial = b - attraction(T) / (R * T)
deficit = (vl300 - virial) * P300 / (R * T)
assert abs(deficit / (1 - dZ300) - 1) < 0.01
Hs300 = slope_enthalpy(log_psat, T)
print("300 K: second virial coefficient = %.0f cm3/mol" % (virial * 1e6))
print("300 K: V liquid = %.2f cm3/mol" % (vl300 * 1e6))
print("300 K: 1-DeltaZ full = %.6f, virial form = %.6f"
      % (1 - dZ300, deficit))
print("300 K: Hslope - DH = %.1f J/mol" % (Hs300 - dH300))

# A two-point slope is the average of DeltaH/DeltaZ over 1/T.
T1, T2 = 300.0, 350.0
two_point = -R * (log_psat(T2) - log_psat(T1)) / (1 / T2 - 1 / T1)
nodes, weights = np.polynomial.legendre.leggauss(8)
mean = 0.0
for node, weight in zip(nodes, weights):
    x = 0.5 * (1 / T1 + 1 / T2) + 0.5 * node * (1 / T2 - 1 / T1)
    h_node, z_node, _ = vaporisation(1 / x)
    mean += 0.5 * weight * h_node / z_node
assert abs(two_point / mean - 1) < 1e-7
print("300-350 K: two-point Hslope = %.3f kJ/mol" % (two_point / 1e3))
print("300-350 K: average DH/DeltaZ over 1/T = %.3f kJ/mol" % (mean / 1e3))
print("300-350 K: drop of DH across interval = %.3f kJ/mol"
      % ((dH300 - vaporisation(T2)[0]) / 1e3))

# Finite critical limit of the ratio, from the equation of state alone.
v_crit = 0.307401309 * R * T_CRIT / P_CRIT
dpdt_v = (pressure(T_CRIT + 0.01, v_crit)
          - pressure(T_CRIT - 0.01, v_crit)) / 0.02
limit = R * T_CRIT**2 / P_CRIT * dpdt_v
gaps = [abs(slope_enthalpy(log_psat, t) / limit - 1) for t in (620., 630.)]
assert gaps[1] < gaps[0] < 0.05
print("Critical limit of DH/DeltaZ = %.3f kJ/mol" % (limit / 1e3))

# Neglected effect: carrier gas over the liquid, rough nitrogen parameters.
N2 = (126.0, 34.0 * bar, 0.04)


def virials(T):
    a1, a2 = attraction(T), attraction(T, *N2)
    b2 = covolume(*N2[:2])
    return (b - a1 / (R * T), (b + b2) / 2 - np.sqrt(a1 * a2) / (R * T),
            b2 - a2 / (R * T))


def log_phi_coefficient(y, B11, B12, B22):
    mix = y * y * B11 + 2 * y * (1 - y) * B12 + (1 - y)**2 * B22
    return 2 * (y * B11 + (1 - y) * B12) - mix


def log_partial_pressure(T, total=atm):
    ps, v_liq, _ = saturation(T)
    B = virials(T)
    p = ps
    for _ in range(40):
        coefficient = log_phi_coefficient(p / total, *B)
        p = ps * np.exp((B[0] * ps + v_liq * (total - ps)
                         - coefficient * total) / (R * T))
    return np.log(p)


def n_times_b(n1, n2, B):
    return (n1**2 * B[0] + 2 * n1 * n2 * B[1] + n2**2 * B[2]) / (n1 + n2)


B = virials(300.0)
numeric = (n_times_b(0.3001, 0.7, B) - n_times_b(0.2999, 0.7, B)) / 2e-4
assert abs(numeric / log_phi_coefficient(0.3, *B) - 1) < 1e-5
rise = np.exp(log_partial_pressure(300.0)) / P300 - 1
shift = slope_enthalpy(log_partial_pressure, 300.0) - Hs300
print("Carrier (rough N2: Tc %.0f K, Pc %.0f bar, acentric %.2f)"
      % (N2[0], N2[1] / bar, N2[2]))
print("Carrier at %.0f Torr, 300 K: partial pressure change = %.2f %%"
      % (atm / torr, 100 * rise))
print("Carrier at 300 K: change of Hslope = %.0f J/mol" % shift)
eos_error = 0.20
z_shift = eos_error * (1 - P * vg / (R * 410.0))
print("410 K: %.0f %% error in 1-Zg changes inferred DH by %.3f kJ/mol"
      % (100 * eos_error, z_shift * Hs / 1e3))
dimer = 0.01
print("410 K: %.0f mol%% unnoticed dimer lowers Zg by about %.2f %%"
      % (100 * dimer, 100 * (1 - 1 / (1 + dimer))))

# Fluid 2: moles are counted as monomer formula units.
T_REF, P_REF, H_DIMER = 300.0, 15.0 * torr, 40e3
H_DISS, S_DISS, V_UNIT = 85e3, 180.0, 100e-6


def associating(T):
    """Monomer and dimer partial pressures over the liquid."""
    k_diss = bar * np.exp(-H_DISS / (R * T) + S_DISS / R)
    total = P_REF
    for _ in range(60):
        p2 = P_REF * np.exp(-H_DIMER / R * (1 / T - 1 / T_REF)
                            + 2 * V_UNIT * total / (R * T))
        p1 = np.sqrt(k_diss * p2)
        total = p1 + p2
    return p1, p2


T = 350.0
p1, p2 = associating(T)
total = p1 + p2
units = (p1 + 2 * p2) / total          # formula units per vapour particle
h_gas = (p2 * H_DIMER + p1 * (H_DIMER + H_DISS) / 2) / total / units
dH_unit = h_gas - V_UNIT * total
dZ_unit = 1 / units - V_UNIT * total / (R * T)
Hs_unit = slope_enthalpy(lambda t: np.log(sum(associating(t))), T)
assert abs(Hs_unit * dZ_unit / dH_unit - 1) < 1e-6
assert Hs_unit / dH_unit > 1.8
print("Fluid 2: dimer pressure scale %.0f Torr at %.0f K"
      % (P_REF / torr, T_REF))
print("Fluid 2: dimer vaporisation enthalpy input = %.0f kJ/mol dimer"
      % (H_DIMER / 1e3))
print("Fluid 2: dissociation %.0f kJ/mol, %.0f J/(mol K), 1 bar standard"
      % (H_DISS / 1e3, S_DISS))
print("Fluid 2: liquid volume = %.0f cm3/mol formula" % (V_UNIT * 1e6))
print("Fluid 2, 350 K: P = %.1f Torr, monomer mole fraction = %.4f"
      % (total / torr, p1 / total))
print("Fluid 2, 350 K: DeltaZ per formula unit = %.4f" % dZ_unit)
print("Fluid 2, 350 K: Hslope = %.3f kJ/mol" % (Hs_unit / 1e3))
print("Fluid 2, 350 K: DH = %.3f kJ/mol formula" % (dH_unit / 1e3))
print("Fluid 2, 350 K: DH = %.3f kJ/mol vapour particles"
      % (dH_unit * units / 1e3))
print("tests ok")
```

It prints:

```
Fluid 1: Tc = 640 K, Pc = 46 bar, acentric factor = 0.27
Hslope means -R dlnP/d(1/T); DH is the true enthalpy
T(K)  P(Torr)  Zg  Zl  DeltaZ  Hslope(kJ/mol)  DH(kJ/mol)
300  10.23  0.99910  0.00006  0.99904  41.451  41.412
350  104.29  0.99373  0.00051  0.99323  39.582  39.314
410  729.02  0.97052  0.00321  0.96731  37.753  36.519
500  5120.05  0.87061  0.02127  0.84934  36.239  30.779
580  16970.55  0.67938  0.07749  0.60189  36.192  21.784
620  27608.19  0.51211  0.15408  0.35803  36.617  13.110
410 K: V vapour = 34039.5 cm3/mol, V liquid = 112.57 cm3/mol
410 K: DeltaS = 89.070 J/(mol K)
410 K: dP/dT from pressures = 19.6916 Torr/K
410 K: DeltaS/DeltaV = 19.6916 Torr/K
410 K: slope dlnP/d(1/T) = -4540.6 K
410 K: slope dlog10P/d(1/T) = -1972.0 K
410 K: Hslope exceeds DH by 1.234 kJ/mol = 3.38 %
300 K: second virial coefficient = -1654 cm3/mol
300 K: V liquid = 101.80 cm3/mol
300 K: 1-DeltaZ full = 0.000960, virial form = 0.000960
300 K: Hslope - DH = 39.8 J/mol
300-350 K: two-point Hslope = 40.546 kJ/mol
300-350 K: average DH/DeltaZ over 1/T = 40.546 kJ/mol
300-350 K: drop of DH across interval = 2.098 kJ/mol
Critical limit of DH/DeltaZ = 36.948 kJ/mol
Carrier (rough N2: Tc 126 K, Pc 34 bar, acentric 0.04)
Carrier at 760 Torr, 300 K: partial pressure change = 1.97 %
Carrier at 300 K: change of Hslope = -105 J/mol
410 K: 20 % error in 1-Zg changes inferred DH by 0.223 kJ/mol
410 K: 1 mol% unnoticed dimer lowers Zg by about 0.99 %
Fluid 2: dimer pressure scale 15 Torr at 300 K
Fluid 2: dimer vaporisation enthalpy input = 40 kJ/mol dimer
Fluid 2: dissociation 85 kJ/mol, 180 J/(mol K), 1 bar standard
Fluid 2: liquid volume = 100 cm3/mol formula
Fluid 2, 350 K: P = 156.1 Torr, monomer mole fraction = 0.0488
Fluid 2, 350 K: DeltaZ per formula unit = 0.5118
Fluid 2, 350 K: Hslope = 41.151 kJ/mol
Fluid 2, 350 K: DH = 21.061 kJ/mol formula
Fluid 2, 350 K: DH = 41.094 kJ/mol vapour particles
tests ok
```
